# Spectral weight transfer in the hole-doped Hubbard model at large U: a numerical check

```python
"""
Spectral weight transfer in the hole-doped Hubbard model, H = T + U*D.
T: nearest-neighbour hopping (amplitude -t), D: number of doubly occupied sites.
Density 1-x per site; weights are per site and summed over both spins.
Result under test, for the ground state and t << U:
  low-energy addition weight  L = 2x + delta      + O(t^2/U^2)
  upper-band weight           W = 1 - x - delta   + O(t^2/U^2)
  low-energy removal weight   R = 1 - x           + O(t^2/U^2)
  delta = -2*K0/U, K0 = energy per site of hopping without double occupancy.
Exact weights come from full diagonalization of a six-site ring; K0 is
the lowest level per site from a separate diagonalization in the space without
doubly occupied sites. At finite U the exact ground state can belong to a
different level of that space.
Energies are in units of t.
"""
from functools import lru_cache
from itertools import combinations
import numpy as np
from scipy.linalg import eigh, expm

N = 6
t = 1.0


@lru_cache(None)
def configs(n):
    return tuple(sorted(sum(1 << i for i in c)
                        for c in combinations(range(N), n)))


@lru_cache(None)
def creation(n, site):
    """Creation operator of one spin species, from n to n+1 particles."""
    target = {c: k for k, c in enumerate(configs(n + 1))}
    A = np.zeros((len(target), len(configs(n))))
    for k, c in enumerate(configs(n)):
        if not (c >> site) & 1:
            below = bin(c & ((1 << site) - 1)).count("1")
            A[target[c | (1 << site)], k] = (-1) ** below
    return A


def hopping_one_spin(n):
    T = np.zeros((len(configs(n)),) * 2)
    if n > 0:
        for i in range(N):
            j = (i + 1) % N
            hop = creation(n - 1, i) @ creation(n - 1, j).T
            T -= t * (hop + hop.T)
    return T


@lru_cache(None)
def hopping(nu, nd):
    return (np.kron(hopping_one_spin(nu), np.eye(len(configs(nd))))
            + np.kron(np.eye(len(configs(nu))), hopping_one_spin(nd)))


@lru_cache(None)
def doublons(nu, nd):
    return np.array([bin(u & d).count("1")
                     for u in configs(nu) for d in configs(nd)])


@lru_cache(None)
def solve(nu, nd, U):
    return eigh(hopping(nu, nd) + U * np.diag(doublons(nu, nd)))


def add_up(nu, nd):
    one = np.eye(len(configs(nd)))
    return [np.kron(creation(nu, i), one) for i in range(N)]


def add_down(nu, nd):
    one = np.eye(len(configs(nu)))
    return [(-1) ** nu * np.kron(one, creation(nd, i)) for i in range(N)]


def addition_channels(nu, nd):
    return [((nu + 1, nd), add_up(nu, nd)), ((nu, nd + 1), add_down(nu, nd))]


def removal_channels(nu, nd):
    return [((nu - 1, nd), [a.T for a in add_up(nu - 1, nd)]),
            ((nu, nd - 1), [a.T for a in add_down(nu, nd - 1)])]


smallest_gap = {}


def band_weights(state, channels, U):
    """Lehmann weights sorted by many-body band (0, 1, 2, ... times U)."""
    total = np.zeros(N + 1)
    for sector, operators in channels:
        E, V = solve(*sector, U)
        band = np.sort(doublons(*sector))
        edges = np.flatnonzero(np.diff(band))
        if len(edges):
            gap = np.diff(E)[edges].min()
            assert gap > 0.1 * U, "many-body bands overlap"
            smallest_gap[U] = min(gap, smallest_gap.get(U, np.inf))
        for op in operators:
            amplitude = V.T @ (op @ state)
            total += np.bincount(band, weights=amplitude**2, minlength=N + 1)
    return total / N


def projected_hopping_levels(nu, nd):
    keep = doublons(nu, nd) == 0
    return np.linalg.eigvalsh(hopping(nu, nd)[np.ix_(keep, keep)])


fillings = [(3, 3), (3, 2), (2, 2), (1, 1)]
U_values = [20.0, 40.0, 80.0, 160.0]
U_main = U_values[0]

# Atomic-limit counting and the operator identity for the first-order term,
# as matrices on the whole space without doubly occupied sites.
identity_error = 0.0
for nu, nd in fillings:
    x = 1 - (nu + nd) / N
    keep = doublons(nu, nd) == 0
    size = keep.sum()
    low, high, first = (np.zeros((size, size)) for _ in range(3))
    for sector, operators in addition_channels(nu, nd):
        D = doublons(*sector)
        T = hopping(*sector)
        for op in operators:
            a = op[:, keep]
            a0, a1 = a[D == 0], a[D == 1]
            low += a0.T @ a0
            high += a1.T @ a1
            first += a0.T @ T[np.ix_(D == 0, D == 1)] @ a1
    assert np.allclose(low, 2 * x * N * np.eye(size), atol=1e-12)
    assert np.allclose(high, (1 - x) * N * np.eye(size), atol=1e-12)
    T0 = hopping(nu, nd)[np.ix_(keep, keep)]
    identity_error = max(identity_error, np.abs(first - T0).max())
    assert abs(np.trace(T0)) < 1e-12
assert identity_error < 1e-12

# The dressed projector exp(-S) P0 exp(S) differs from the exact lower-band
# projector only at second order in t/U, the bare projector P0 already at first.
D = doublons(2, 2)
T = hopping(2, 2)
change = D[:, None] - D[None, :]
T_plus, T_minus = T * (change == 1), T * (change == -1)
assert np.allclose(T, T * (change == 0) + T_plus + T_minus)
P0 = np.diag((D == 0).astype(float))
bare_error, dressed_error = [], []
for U in (160.0, 320.0):
    S = (T_plus - T_minus) / U
    UD = U * np.diag(D)
    assert np.allclose(S @ UD - UD @ S, -(T_plus + T_minus))
    V = solve(2, 2, U)[1][:, :(D == 0).sum()]
    exact_projector = V @ V.T
    bare_error.append(np.linalg.norm(exact_projector - P0, 2))
    dressed = expm(-S) @ P0 @ expm(S)
    dressed_error.append(np.linalg.norm(exact_projector - dressed, 2))
bare_ratio = bare_error[0] / bare_error[1]
dressed_ratio = dressed_error[0] / dressed_error[1]
assert 1.8 < bare_ratio < 2.2
assert 3.5 < dressed_ratio < 4.5

# Exact Lehmann weights against the first-order formula.
# A remainder of order (t/U)^2 stays bounded when multiplied by (U/t)^2;
# a wrong first-order coefficient would make it grow in proportion to U.
bound = 20.0
table = {}
for nu, nd in fillings:
    x = 1 - (nu + nd) / N
    K0 = projected_hopping_levels(nu, nd)[0] / N
    for U in U_values:
        ground = solve(nu, nd, U)[1][:, 0]
        added = band_weights(ground, addition_channels(nu, nd), U)
        removed = band_weights(ground, removal_channels(nu, nd), U)
        delta = -2 * K0 / U
        scale = (U / t) ** 2
        assert abs(added[0] - 2 * x - delta) * scale < bound
        assert abs(added[1] - (1 - x - delta)) * scale < bound
        assert abs(removed[0] - (1 - x)) * scale < bound
        assert added[2:].sum() * scale < bound
        if x > 1e-9:
            assert K0 < 0 and added[0] > 2 * x
        else:
            assert abs(K0) < 1e-12 and added[0] < 1e-12
        table[nu + nd, U] = (x, K0, delta, added, removed)
one_hole_energy = N * table[5, U_main][1]
assert abs(one_hole_energy + 2 * t) < 1e-10

# The sign belongs to the ground state: top state of the lower many-body band.
top_levels = projected_hopping_levels(2, 2)
K_top = top_levels[-1] / N
top = {}
for U in U_values:
    index = (doublons(2, 2) == 0).sum() - 1
    state = solve(2, 2, U)[1][:, index]
    top[U] = band_weights(state, addition_channels(2, 2), U)[0]
    assert abs(top[U] - 2 / 3 + 2 * K_top / U) * U**2 < bound
    assert top[U] < 2 / 3

print(f"Ring: {N} sites, t = {t:.0f} (energy unit), U = {U_main:.0f} t")
print("All weights: states per site, both spins")
print(f"Smallest gap between many-body bands at this U: "
      f"{smallest_gap[U_main]:.3f} t")
print(f"Largest error of first-order operator identity: "
      f"{identity_error:.1e} t")
print("Projector error, ratio when U goes from 160 t to 320 t:")
print(f"  bare projector {bare_ratio:.3f}, dressed {dressed_ratio:.3f}")
print(f"Lowest projected hopping energy, one hole: {one_hole_energy:.4f} t")
for count in (6, 5, 4, 2):
    x, K0, delta, added, removed = table[count, U_main]
    print(f"{count} electrons, x = {x:.4f}, K0 = {K0 + 0.0:.5f} t per site")
    print(f"  atomic limit: L = {2*x:.5f}, W = {1-x:.5f}, R = {1-x:.5f}")
    print(f"  delta = {abs(delta) if abs(delta) < 1e-12 else delta:.5f}")
    print(f"  formula: L = {2*x+delta:.5f}, W = {1-x-delta:.5f}")
    print(f"  exact:   L = {abs(added[0]):.5f}, W = {added[1]:.5f}, "
          f"R = {removed[0]:.5f}")
    print(f"  exact weight near 2U and above (addition): "
          f"{added[2:].sum():.6f}")
    print(f"  exact removal weight outside low energy: "
          f"{removed[1:].sum():.6f}")
print("4 electrons, growth of L above 2x, and remainder times (U/t)^2:")
for U in U_values:
    x, K0, delta, added, removed = table[4, U]
    gain = added[0] - 2 * x
    print(f"  U = {U:.0f} t: exact {gain:.6f}, formula {delta:.6f}, "
          f"scaled remainder {(gain-delta)*U**2:.3f}")
print("4 electrons, top state of the lower many-body band:")
print(f"  projected hopping energy {K_top:.5f} t per site")
for U in (U_values[0], U_values[-1]):
    print(f"  U = {U:.0f} t: exact L - 2x = {top[U]-2/3:.6f}, "
          f"formula {-2*K_top/U:.6f}")
print("ALL CHECKS PASSED")
```

The printed K0 is the lowest projected hopping energy per site. For 5 electrons at U = 20t it belongs to a different state than the exact weights: the exact ground state there has K0 ≈ -0.325t, which gives delta ≈ 0.0325. The state with K0 ≈ -0.333t becomes the ground state only between U = 80t and U = 160t.

Printed output:

```
Ring: 6 sites, t = 1 (energy unit), U = 20 t
All weights: states per site, both spins
Smallest gap between many-body bands at this U: 12.950 t
Largest error of first-order operator identity: 0.0e+00 t
Projector error, ratio when U goes from 160 t to 320 t:
  bare projector 1.999, dressed 3.998
Lowest projected hopping energy, one hole: -2.0000 t
6 electrons, x = 0.0000, K0 = 0.00000 t per site
  atomic limit: L = 0.00000, W = 1.00000, R = 1.00000
  delta = 0.00000
  formula: L = 0.00000, W = 1.00000
  exact:   L = 0.00000, W = 0.99998, R = 0.99998
  exact weight near 2U and above (addition): 0.000018
  exact removal weight outside low energy: 0.000018
5 electrons, x = 0.1667, K0 = -0.33333 t per site
  atomic limit: L = 0.33333, W = 0.83333, R = 0.83333
  delta = 0.03333
  formula: L = 0.36667, W = 0.80000
  exact:   L = 0.37124, W = 0.79542, R = 0.83333
  exact weight near 2U and above (addition): 0.000007
  exact removal weight outside low energy: 0.000007
4 electrons, x = 0.3333, K0 = -0.57735 t per site
  atomic limit: L = 0.66667, W = 0.66667, R = 0.66667
  delta = 0.05774
  formula: L = 0.72440, W = 0.60893
  exact:   L = 0.72897, W = 0.60436, R = 0.66667
  exact weight near 2U and above (addition): 0.000001
  exact removal weight outside low energy: 0.000001
2 electrons, x = 0.6667, K0 = -0.57735 t per site
  atomic limit: L = 1.33333, W = 0.33333, R = 0.33333
  delta = 0.05774
  formula: L = 1.39107, W = 0.27560
  exact:   L = 1.38842, W = 0.27825, R = 0.33333
  exact weight near 2U and above (addition): 0.000000
  exact removal weight outside low energy: 0.000000
4 electrons, growth of L above 2x, and remainder times (U/t)^2:
  U = 20 t: exact 0.062308, formula 0.057735, scaled remainder 1.829
  U = 40 t: exact 0.030129, formula 0.028868, scaled remainder 2.018
  U = 80 t: exact 0.014762, formula 0.014434, scaled remainder 2.098
  U = 160 t: exact 0.007300, formula 0.007217, scaled remainder 2.134
4 electrons, top state of the lower many-body band:
  projected hopping energy 0.57735 t per site
  U = 20 t: exact L - 2x = -0.053138, formula -0.057735
  U = 160 t: exact L - 2x = -0.007154, formula -0.007217
ALL CHECKS PASSED
```
